# The bend that blocks line of sight in a toroidal arc filter: verification in Python

```python
# Result under test: a toroidal duct of major radius R and minor radius a
# blocks every straight line of sight when its bend exceeds
#     Phi* = 2 arccos((R-a)/(R+a)) = 4 arctan(sqrt(a/R)).
# For R/a = 5 this is slightly more than 96 degrees.
# Symbols: r_in = R-a and r_out = R+a are the midplane wall radii;
# b is the distance of a ray from the torus axis. Geometry is in mm,
# particle motion in SI units. Entrance and exit are full cross-sections.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

R, a = 250.0, 50.0
r_in, r_out = R - a, R + a


def critical_bend(major, minor):
    return 4 * np.arctan(np.sqrt(minor / major))


def closest_distance(r0, r1, bend, samples):
    """Smallest sampled distance from the axis on a straight segment."""
    u = np.linspace(0, 1, samples)
    r0, r1 = np.asarray(r0)[..., None], np.asarray(r1)[..., None]
    x = (1 - u) * r0 + u * r1 * np.cos(bend)
    y = u * r1 * np.sin(bend)
    return np.sqrt(np.min(x * x + y * y, axis=-1))


def searched_critical_bend(major, minor):
    """Bisect on the existence of any sampled unobstructed segment."""
    radii = np.linspace(major - minor, major + minor, 41)
    first, last = np.meshgrid(radii, radii)
    low, high = np.radians(50), np.radians(150)
    for _ in range(36):
        middle = (low + high) / 2
        distance = closest_distance(first, last, middle, 401)
        if np.max(distance) >= major - minor:
            low = middle
        else:
            high = middle
    return (low + high) / 2


phi_star = critical_bend(R, a)
nominal = np.radians(96)
ratio_for_nominal = 1 / np.tan(nominal / 4)**2
searched = searched_critical_bend(R, a)
for ratio in (3.0, 5.0, 8.0):
    found = searched_critical_bend(ratio, 1.0)
    assert abs(found - critical_bend(ratio, 1.0)) < 1e-7
    cosine_form = 2 * np.arccos((ratio - 1) / (ratio + 1))
    assert abs(found - cosine_form) < 1e-7
assert abs(searched - phi_star) < 1e-7
assert abs(searched_critical_bend(ratio_for_nominal, 1.0) - nominal) < 1e-7
assert phi_star > nominal

# Length of the grazing chord from its actual end points.
end_point = r_out * np.array([np.cos(searched), np.sin(searched)])
chord = np.linalg.norm(end_point - np.array([r_out, 0.0]))
assert abs(chord - 4 * np.sqrt(R * a)) < 1e-4

# Exposed strip at the exit of a bend of exactly 96 degrees.
strip = r_out - r_in / np.cos(nominal - phi_star / 2)
entrance_radii = np.linspace(r_in, r_out, 101)
low, high = r_in, r_out
for _ in range(36):
    middle = (low + high) / 2
    distance = closest_distance(entrance_radii, middle, nominal, 4001)
    if np.max(distance) >= r_in:
        high = middle
    else:
        low = middle
searched_strip = r_out - high
assert abs(strip - searched_strip) < 1e-3

# Three-dimensional segments, sampled near the outer wall where sight is easiest.
rng = np.random.default_rng(7)


def count_visible_3d(bend, pairs=6000, samples=301):
    rho = a * (1 - 0.06 * rng.random((2, pairs)))
    angle = rng.uniform(-0.4, 0.4, (2, pairs))
    radius, height = R + rho * np.cos(angle), rho * np.sin(angle)
    u = np.linspace(0, 1, samples)[None, :]
    x = (1 - u) * radius[0, :, None] + u * radius[1, :, None] * np.cos(bend)
    y = u * radius[1, :, None] * np.sin(bend)
    z = (1 - u) * height[0, :, None] + u * height[1, :, None]
    inside = (np.hypot(x, y) - R)**2 + z**2 <= a**2 * (1 + 1e-10)
    return int(np.sum(np.all(inside, axis=1)))


visible_below = count_visible_3d(phi_star - np.radians(2))
visible_above = count_visible_3d(phi_star + np.radians(0.2))
assert visible_below > 0 and visible_above == 0


def bounce_reach(r0, sine, bounces):
    """Angular reach; sine is the outward radial direction component."""
    b = r0 * np.sqrt(1 - sine**2)
    outer = np.arccos(np.minimum(b / r_out, 1))
    start = np.arccos(np.minimum(b / r0, 1))
    inner = np.arccos(np.minimum(b / r_in, 1))
    inward = np.where(b >= r_in, start + outer, start - inner)
    first = np.where(sine > 0, outer - start, inward)
    later = np.where(b >= r_in, 2 * outer, outer - inner)
    return first + bounces * later


def traced_reach(r0, sine, bounces):
    """Explicit intersections and vector reflections."""
    point = np.array([r0, 0.0])
    direction = np.array([sine, np.sqrt(1 - sine**2)])
    total = 0.0
    for _ in range(bounces + 1):
        along = point @ direction
        hits = []
        for wall in (r_in, r_out):
            disc = along**2 - point @ point + wall**2
            if disc > 0:
                hits += [-along - np.sqrt(disc), -along + np.sqrt(disc)]
        new = point + min(h for h in hits if h > 1e-6) * direction
        cross = point[0] * new[1] - point[1] * new[0]
        total += np.arctan2(cross, point @ new)
        normal = new / np.linalg.norm(new)
        direction = direction - 2 * (direction @ normal) * normal
        point = new
    return total


for _ in range(250):
    r0 = rng.uniform(r_in + 0.1, r_out - 0.1)
    sine = rng.uniform(-0.98, 0.98)
    for bounces in (0, 1, 3):
        difference = traced_reach(r0, sine, bounces) - bounce_reach(r0, sine, bounces)
        assert abs(difference) < 1e-6

design = np.radians(100)
cells = 1200
positions = r_in + 2 * a * (np.arange(cells) + 0.5) / cells
sines = -1 + 2 * (np.arange(cells) + 0.5) / cells
position_grid, sine_grid = np.meshgrid(positions, sines)
fractions = [np.mean(bounce_reach(position_grid, sine_grid, n) >= design)
             for n in range(4)]
assert fractions[0] == 0 and fractions[1] > 0
one_bounce_limit = traced_reach(r_out - 1e-5, -np.sqrt(1 - (r_in / r_out)**2)
                                + 1e-6, 1)
assert abs(one_bounce_limit - 2 * phi_star) < 1e-3

# Rough carbon macroparticle and plasma parameters for the neglected forces.
particle_radius = 1e-6
particle_density = 2000.0
speed = 100.0
ion_density = 1e18
ion_speed = 2e4
surface_voltage = 10.0
electric_field = 100.0
ion_mass = 12 * const.atomic_mass
particle_mass = 4 / 3 * np.pi * particle_radius**3 * particle_density
charge = 4 * np.pi * const.epsilon_0 * particle_radius * surface_voltage
electric_acceleration = charge * electric_field / particle_mass
drag_force = ion_density * ion_mass * ion_speed**2 * np.pi * particle_radius**2
drag_acceleration = drag_force / particle_mass


def forced_span(inward, azimuthal):
    """Span of an outer-wall launch that just grazes the inner wall."""
    inner_m, outer_m = r_in / 1000, r_out / 1000
    duration = chord / 1000 / speed

    def motion(t, state):
        x, y, vx, vy = state
        radius = np.hypot(x, y)
        return [vx, vy, (-inward * x - azimuthal * y) / radius,
                (-inward * y + azimuthal * x) / radius]

    def outer_hit(t, state):
        return np.hypot(state[0], state[1]) - outer_m
    outer_hit.terminal = True
    outer_hit.direction = 1

    def nearest(t, state):
        return state[0] * state[2] + state[1] * state[3]
    nearest.direction = 1

    def fly(launch):
        initial = [outer_m, 0, -speed * np.cos(launch), speed * np.sin(launch)]
        path = solve_ivp(motion, (0, 3 * duration), initial, rtol=1e-9,
                         atol=1e-11, max_step=duration / 30,
                         events=(outer_hit, nearest))
        close, end = path.y_events[1][0], path.y_events[0][0]
        return np.hypot(close[0], close[1]), np.arctan2(end[1], end[0])

    straight = np.arcsin(r_in / r_out)
    launch = brentq(lambda q: fly(q)[0] - inner_m,
                    straight - 0.12, straight + 0.12, xtol=1e-10)
    return fly(launch)[1]


free_span = forced_span(0, 0)
assert abs(free_span - phi_star) < 1e-6
gravity_shift = np.degrees(forced_span(const.g, 0) - free_span)
electric_shift = np.degrees(forced_span(electric_acceleration, 0) - free_span)
drag_shift = np.degrees(forced_span(0, drag_acceleration) - free_span)
equal_inward_shift = np.degrees(forced_span(drag_acceleration, 0) - free_span)
assert gravity_shift > 0 and electric_shift > 0
assert abs(drag_shift) < 0.2 * equal_inward_shift
# The drag is taken as uniform along the bend. Halving it must then cut its
# effect by more than half: no first-order term. Drag that falls steadily
# along the duct does have a first-order effect.
half_drag_shift = np.degrees(forced_span(0, drag_acceleration / 2) - free_span)
assert abs(half_drag_shift) < 0.35 * abs(drag_shift)

wider_bend = searched_critical_bend(R, a + 1)
assert design > wider_bend

print(f"Major radius R: {R:.0f} mm")
print(f"Minor radius a: {a:.0f} mm")
print(f"Ratio R/a: {R/a:.3f}")
print(f"Inner wall radius: {r_in:.0f} mm")
print(f"Outer wall radius: {r_out:.0f} mm")
print(f"Critical bend, formula: {np.degrees(phi_star):.4f} deg")
print(f"Critical bend, formula: {phi_star:.5f} rad")
print(f"Critical bend, segment search: {np.degrees(searched):.4f} deg")
print(f"Half of critical bend: {np.degrees(phi_star/2):.4f} deg")
print(f"Grazing chord length: {chord:.2f} mm")
print(f"Shortfall of a 96 deg bend: {np.degrees(phi_star-nominal):.4f} deg")
print(f"Exposed exit strip at 96 deg, formula: {strip:.3f} mm")
print(f"Exposed exit strip at 96 deg, search: {searched_strip:.3f} mm")
print(f"Ratio R/a making 96 deg critical: {ratio_for_nominal:.4f}")
print(f"Minor radius making 96 deg critical: {R/ratio_for_nominal:.3f} mm")
print(f"Critical bend with a larger by 1 mm: {np.degrees(wider_bend):.3f} deg")
print(f"Visible 3D pairs, 2 deg below critical: {visible_below} of 6000")
print(f"Visible 3D pairs, 0.2 deg above critical: {visible_above} of 6000")
print(f"Chosen bend with margin: {np.degrees(design):.0f} deg")
print(f"Margin above critical bend: {np.degrees(design-phi_star):.3f} deg")
print(f"Largest bend passed with one bounce: {np.degrees(2*phi_star):.2f} deg")
for n, fraction in enumerate(fractions):
    print(f"Midplane rays passing chosen bend, at most {n} bounces: {100*fraction:.2f} %")
print(f"Macroparticle radius (rough): {particle_radius*1e6:.1f} um")
print(f"Macroparticle density (rough): {particle_density/1000:.1f} g/cm3")
print(f"Macroparticle speed (rough): {speed:.0f} m/s")
print(f"Ion density (rough): {ion_density/1e6:.1e} cm^-3")
print(f"Carbon ion speed (rough): {ion_speed/1000:.0f} km/s")
print(f"Macroparticle surface voltage size (rough): {surface_voltage:.0f} V")
print(f"Electric field (rough): {electric_field/100:.1f} V/cm")
print(f"Electric acceleration: {electric_acceleration:.2f} m/s2")
print(f"Ion-drag acceleration: {drag_acceleration:.0f} m/s2")
print(f"Span change by axis-directed pull of size g: {gravity_shift:.4f} deg")
print(f"Span change by inward electric force: {electric_shift:.4f} deg")
print(f"Span change by uniform ion drag: {drag_shift:.4f} deg")
print(f"Span change by half the ion drag: {half_drag_shift:.4f} deg")
print(f"Span change if drag-sized force were inward: {equal_inward_shift:.3f} deg")
print("all assertions hold")
```

Output:

```
Major radius R: 250 mm
Minor radius a: 50 mm
Ratio R/a: 5.000
Inner wall radius: 200 mm
Outer wall radius: 300 mm
Critical bend, formula: 96.3794 deg
Critical bend, formula: 1.68214 rad
Critical bend, segment search: 96.3794 deg
Half of critical bend: 48.1897 deg
Grazing chord length: 447.21 mm
Shortfall of a 96 deg bend: 0.3794 deg
Exposed exit strip at 96 deg, formula: 2.198 mm
Exposed exit strip at 96 deg, search: 2.198 mm
Ratio R/a making 96 deg critical: 5.0447
Minor radius making 96 deg critical: 49.557 mm
Critical bend with a larger by 1 mm: 97.228 deg
Visible 3D pairs, 2 deg below critical: 5256 of 6000
Visible 3D pairs, 0.2 deg above critical: 0 of 6000
Chosen bend with margin: 100 deg
Margin above critical bend: 3.621 deg
Largest bend passed with one bounce: 192.76 deg
Midplane rays passing chosen bend, at most 0 bounces: 0.00 %
Midplane rays passing chosen bend, at most 1 bounces: 31.75 %
Midplane rays passing chosen bend, at most 2 bounces: 52.97 %
Midplane rays passing chosen bend, at most 3 bounces: 64.02 %
Macroparticle radius (rough): 1.0 um
Macroparticle density (rough): 2.0 g/cm3
Macroparticle speed (rough): 100 m/s
Ion density (rough): 1.0e+12 cm^-3
Carbon ion speed (rough): 20 km/s
Macroparticle surface voltage size (rough): 10 V
Electric field (rough): 1.0 V/cm
Electric acceleration: 13.28 m/s2
Ion-drag acceleration: 2989 m/s2
Span change by axis-directed pull of size g: 0.0116 deg
Span change by inward electric force: 0.0157 deg
Span change by uniform ion drag: -0.0510 deg
Span change by half the ion drag: -0.0141 deg
Span change if drag-sized force were inward: 3.520 deg
all assertions hold
```
